# Zero Average Force Does Not Remove Rashba Splitting in a Quantum Well

An electron is bound in a quantum well that lies in an electric field. In the average over its state, the field acting on the conduction part contributes a potential slope of $+0.0961$ MV/cm, the two steps of the conduction edge contribute $-0.1113$ MV/cm, and the slopes felt by the small valence part of the state contribute $+0.0151$ MV/cm. The sum is zero within rounding, as it must be for a stationary bound state. Yet the two spin states of this electron split as it moves along the well, with a Rashba coefficient of $0.0224$ eV Å. If the splitting measured the average force, it would be absent.

The argument that fails runs as follows. Rashba splitting is proportional to the average force on the electron; a bound electron has zero average force; therefore the splitting vanishes. The first premise is at fault. The splitting is an average over slopes of the *valence* edges, and these do not follow the conduction edge at an interface.

## The counter-example

The growth axis is $z$. The well is 100 Å wide and centred at $z=0$. Two sheets of opposite charge stand at $z=\pm100$ Å, 50 Å outside the well on each side. Between them the field is 0.1 MV/cm, which raises the electron's potential energy $\varphi(z)$ by 0.001 eV per Å; beyond them $\varphi$ is constant. The electron is therefore truly bound, with no slow escape through a tilted barrier.

Three band edges matter: the conduction edge $E_c$, the upper valence edge $E_v$ and the split-off valence edge $E_s$. At the well centre, where $\varphi=0$, they lie at $0$, $-0.8$ and $-1.15$ eV. On entering either barrier, $E_c$ rises by $\Lambda_c=0.5$ eV, while $E_v$ and $E_s$ fall by $\Lambda_v=0.2$ eV and $\Lambda_s=0.15$ eV. The potential $\varphi$ shifts all three edges equally. The coupling between conduction and valence states is set by the Kane energy $E_P=20$ eV, taken equal in well and barriers.

The conduction envelope $\psi(z)$ obeys a one-dimensional equation whose mass depends on position and energy, derived below. Solved by finite differences on a 0.25 Å grid, with the energy iterated to consistency, it gives the lowest level $E=0.0465$ eV. The valence components hold 3.85% of the probability. With $\psi$ normalized to one, $|\psi|^2$ is $0.003231$ Å$^{-1}$ at the left interface and $0.000917$ Å$^{-1}$ at the right: the field pushes the electron to the left.

**The force.** The conduction part carries a fraction $1-0.0385=0.9615$ of the state, nearly all of it between the sheets, so the field contributes $0.9615\times0.1=0.0961$ MV/cm. The conduction edge steps down at the left interface and up at the right, so its steps contribute

$$0.5\,(0.000917-0.003231)\times0.9615=-0.00111\ \text{eV/Å},$$

or $-0.111$ MV/cm. The field and the steps nearly cancel, and the force on the valence components supplies the rest.

**The splitting.** For in-plane wave vector $(k_x,k_y)$ and Pauli matrices $\sigma_i$, the Rashba term is

$$H_R=\alpha\,(k_y\sigma_x-k_x\sigma_y),$$

which splits the spin states by $2|\alpha|k$. The proof below gives, in atomic units,

$$\alpha=\frac{E_P}{6N}\int|\psi|^2\,\frac{d}{dz}\left(g_v-g_s\right)dz,\qquad g_v=\frac1{E-E_v},\quad g_s=\frac1{E-E_s},\tag{1}$$

where $N$ is the total norm, conduction plus valence; here $1/N=0.9615$. In ordinary units $E_P/6$ becomes $(E_P/3)(\hbar^2/2m_0)=(20/3)\times3.81=25.4$ eV² Å².

At the left interface $\varphi=-0.05$ eV. On the well side $E-E_v=0.8965$ and $E-E_s=1.2465$ eV; on the barrier side they are $1.0965$ and $1.3965$ eV. Hence $g_v-g_s$ is $0.3132$ eV$^{-1}$ in the well and $0.1959$ eV$^{-1}$ in the barrier. Going towards positive $z$ it jumps up by $0.1173$, which contributes

$$25.4\times0.1173\times0.003231\times0.9615=+0.0093\ \text{eV Å}.$$

At the right interface $\varphi=+0.05$ eV, and the same arithmetic gives a downward jump of $0.1511$ eV$^{-1}$. Its contribution is $-0.0034$ eV Å. It is smaller because the electron is seldom there, although the jump is larger.

The smooth slope of $\varphi$ contributes $0.0165$ eV Å by numerical integration. An estimate with the energy distances at the well centre, $0.8465$ and $1.1965$ eV, is

$$25.4\times0.000961\left(\frac1{0.8465^2}-\frac1{1.1965^2}\right)=0.0170\ \text{eV Å}.$$

The total is $0.0165+0.0093-0.0034=0.0224$ eV Å, or $0.00224$ eV nm. The field and the interfaces taken together thus *add* in the splitting, whereas they oppose each other in the force on the conduction part.

Nor does the small imbalance on the conduction edge account for the result. Its average slope is $0.0961-0.1113=-0.0151$ MV/cm before rounding. Used in place of the field in the last estimate, it would give about $-0.0027$ eV Å: the wrong sign and one eighth of the size.

## Changing the valence edges alone

Let the conduction edge, the field and the well-centre gaps stay fixed, and change the valence steps. The state is solved anew each time, since its mass depends on the valence edges.

| Valence edges in the barriers | $\alpha$ (eV Å) |
|---|---:|
| step down by 0.2 and 0.15 eV | $0.0224$ |
| no steps | $0.0165$ |
| step up by 0.5 eV, parallel to $E_c$ | $-0.0028$ |

These values follow from (1). The splitting can also be found without it, by diagonalizing the full eight-component problem on a 0.5 Å grid at $k_x=0.001$ Å$^{-1}$ and dividing the energy difference by $2k_x$. This gives $0.0223$, $0.0165$ and $-0.0028$ eV Å.

The second row shows that valence steps are not needed for a splitting. With no such steps, nothing on the valence side opposes the field, whereas the conduction steps still balance it in the force. The third row is the case closest to the faulty argument: all edges have the same shape. The coefficient is then small and reversed, but not zero. The cancellation belongs to leading order in potential over gap, and a 0.5 eV step is not small beside a 0.8 eV gap.

## The general statement

Take the eight-band Kane model with uniform $E_P$, no remote bands and no free-electron kinetic term in the valence bands. Let a bound conduction level $E$ lie above all valence edges. Then:

1. The average force on the whole state is zero. The average slope of $E_c$ alone is zero if the mass is uniform, and otherwise balances the force on the valence components.
2. The Rashba coefficient at small $k$ is (1). The conduction edge enters it only through $E$ and $\psi$.
3. For identical barriers and potentials small beside the gaps, with $\bar F$ the average slope of $\varphi$ and $U_v,U_s$ the distances from $E$ to the valence edges at the well centre,

$$\alpha\simeq\frac{E_P}{6}\,\bar F\left[\frac{1+\Lambda_v/\Lambda_c}{U_v^2}-\frac{1+\Lambda_s/\Lambda_c}{U_s^2}\right].\tag{2}$$

Zero force holds for every such state, split or not, so it cannot decide whether there is a splitting.

## Proof

**Eliminating the valence states.** Use atomic units, with $k_z=-i\,d/dz$. The conduction state couples to the three $p$-like states $X,Y,Z$ through $Pk_j$, with $P^2=E_P/2$ and the phases of the $p$ states chosen to make $P$ real. Spin-orbit coupling divides the six valence states into four with $j=3/2$ at $E_v$ and two with $j=1/2$ at $E_s$.

The latter have the form $\sum_j|j\rangle\,\sigma_j\chi/\sqrt3$ with $\chi$ a spinor: the sum is a scalar under rotations apart from $\chi$, so the state transforms as spin one half. Their projector has the blocks $\Pi_{jk}=\sigma_j\sigma_k/3$. Indeed $\sum_k\Pi_{jk}\Pi_{kl}=\sigma_j\left(\sum_k\sigma_k\sigma_k\right)\sigma_l/9=\Pi_{jl}$, since the inner sum is 3.

The valence equations contain no derivatives of the valence components $F_j$, so they are solved at each point:

$$F_j=P\sum_kG_{jk}k_k\psi,\qquad G_{jk}=g_v\delta_{jk}+\frac{g_s-g_v}{3}\,\sigma_j\sigma_k .$$

Inserted in the conduction equation, this gives $H(E)\psi=E\psi$ with

$$H(E)=E_c+\tfrac12k^2+P^2\sum_{jk}k_jG_{jk}k_k .$$

Now use $\sigma_j\sigma_k=\delta_{jk}+i\sum_l\epsilon_{jkl}\sigma_l$. The $\delta_{jk}$ terms combine to $\frac{P^2}{3}\sum_jk_j(2g_v+g_s)k_j$. With the free-electron term they form $\frac12\sum_jk_j\frac1mk_j$, where

$$\frac1m=1+\frac{E_P}{3}(2g_v+g_s).$$

**The spin term.** Put $f=g_s-g_v$. What remains is $\frac{iP^2}{3}\sum\epsilon_{jkl}\,k_jfk_k\,\sigma_l$. If $j$ and $k$ are both in-plane, $k_j$ and $k_k$ commute with $f(z)$ and the antisymmetric sum vanishes. The terms with $j=z$ and those with $k=z$ have opposite signs and form a commutator:

$$\frac{iP^2}{3}[k_z,f]\,(k_x\sigma_y-k_y\sigma_x)
=\frac{P^2}{3}f'\,(k_x\sigma_y-k_y\sigma_x),$$

because $[k_z,f]=-if'$. Reversing both signs and using $P^2/3=E_P/6$ gives

$$H_R=\frac{E_P}{6}(g_v-g_s)'\,(k_y\sigma_x-k_x\sigma_y).$$

Since $g_v'=E_v'/(E-E_v)^2$, and likewise for $g_s$, the slopes in this term are those of the valence edges. Without spin-orbit splitting $E_s=E_v$, and the term vanishes.

**Energy dependence.** Let $H_0(E)$ be the operator at $k_x=k_y=0$, with solution $\psi$ at $E$. A small in-plane wave vector shifts the level by $\epsilon$. To first order the projection on $\psi$ reads

$$\epsilon=\epsilon\left\langle\frac{\partial H_0}{\partial E}\right\rangle+\langle H_R\rangle,
\qquad\text{so}\qquad
\epsilon=\frac{\langle H_R\rangle}{1-\langle\partial H_0/\partial E\rangle}.$$

As $\partial g/\partial E=-g^2$, the denominator is

$$N=1+\frac{E_P}{6}\int(2g_v^2+g_s^2)\,|\psi'|^2dz .$$

The integral term is the weight $\sum_j\langle F_j|F_j\rangle$ of the valence components, because $G^2$ has the same form as $G$ with squared $g$'s. This proves (1). At a sharp interface the derivative in (1) is the jump of $g_v-g_s$ times a delta function, and $|\psi|^2$ is continuous there.

If the well has mirror symmetry, $|\psi|^2$ is even and $(g_v-g_s)'$ is odd, so $\alpha=0$.

**The force balance.** At $k_x=k_y=0$ take $\psi$ real and define $J=\psi'/m$. The equation is

$$-\tfrac12J'+(E_c-E)\psi=0 .$$

Multiply by $2\psi'=2mJ$. Since $2JJ'=(J^2)'$ and $2\psi\psi'=(\psi^2)'$,

$$-\tfrac12m\,(J^2)'+(E_c-E)(\psi^2)'=0 .$$

Integrate over all $z$ by parts; the boundary terms vanish for a bound state:

$$\int E_c'\psi^2dz=\tfrac12\int m'J^2dz .\tag{3}$$

A uniform mass makes the right side zero. In general $m'J^2=-(1/m)'\psi'^2$, and

$$\tfrac12\left(\frac1m\right)'\psi'^2=\frac{E_P}{6}\left(2g_v^2E_v'+g_s^2E_s'\right)\psi'^2 .$$

The factors multiplying $E_v'$ and $E_s'$ are the probability densities of the two kinds of valence component found in $N$. Equation (3) therefore says that the slopes of all edges, each weighted with its own component, sum to zero. At a sharp step $J$ is continuous while $\psi'$ jumps, so the form with $m'J^2$ is the one to evaluate.

**Leading order.** Let the potentials be small beside $U_v$ and $U_s$. The right side of (3) contains a slope divided by a gap, times the kinetic energy. For a bound state in a shallow well the kinetic energy is of the order of the potential, so this term is smaller than the separate terms on the left by potential over gap. Drop it. Let $S$ be $|\psi|^2$ at the right interface minus $|\psi|^2$ at the left, divided by $N$. Then

$$\bar F+\Lambda_cS=0,\qquad S=-\bar F/\Lambda_c .$$

The valence edges step the other way, so their average slopes, taken with the conduction density, are

$$\langle E_v'\rangle=\bar F-\Lambda_vS=\bar F\left(1+\frac{\Lambda_v}{\Lambda_c}\right),
\qquad
\langle E_s'\rangle=\bar F\left(1+\frac{\Lambda_s}{\Lambda_c}\right).$$

To the same order the denominators in $g_v'$ and $g_s'$ are the constants $U_v^2$ and $U_s^2$. Equation (2) follows.

## Limits and accuracy

For the example, (2) gives

$$25.4\times0.000961\left(\frac{1.4}{0.8465^2}-\frac{1.3}{1.1965^2}\right)=0.0255\ \text{eV Å}.$$

The full value is 12% below this.

Parallel edges mean $\Lambda_v=\Lambda_s=-\Lambda_c$, and both numerators in (2) vanish. To leading order in potential over gap, the zero-force argument then gives the right answer. To follow the remainder, multiply all steps and $\varphi$ by $s$ and all lengths by $s^{-1/2}$, at fixed gaps and $E_P$. Kinetic and potential energies then both scale as $s$, so the shape of the state is kept to leading order. Slopes, and with them the ordinary $\alpha$, scale as $s^{3/2}$. The parallel-edge remainder carries one more factor of potential over gap, so its ratio to the ordinary $\alpha$ should fall as $s$. Numerically that ratio is $-0.127$ at $s=1$, $-0.00157$ at $s=1/64$ and $-0.00039$ at $s=1/256$. The last two differ by a factor of about four, as expected. At $s=1/256$ the full coefficient for the original, opposite steps is within 0.1% of (2).

If the two valence steps are equal and the spin-orbit gap $\Delta=U_s-U_v$ is small, expanding $1/(U_v+\Delta)^2$ turns (2) into

$$\alpha\simeq\frac{E_P}{3}\,\bar F\left(1+\frac{\Lambda_v}{\Lambda_c}\right)\frac{\Delta}{U_v^3}.$$

The three ingredients are then separate: an average field, a mismatch of edge profiles and a spin-orbit gap.

## The model beside a device

The parameters are round values in the rough regime of an InGaAs well between InAlAs barriers. Strongly asymmetric wells of this kind have coefficients of very roughly 0.05 to 0.1 eV Å; the example lies lower, with a moderate field. For a relative permittivity of about 13, the field needs $7.2\times10^{11}$ charges per cm² on each sheet.

Put $2\times10^{11}$ electrons per cm² in the well, compensated equally by the two sheets. Their own potential, solved self-consistently, changes $\alpha$ from $0.0224$ to $0.0222$ eV Å. With the small-$k$ coefficient, the splitting at the Fermi wave number, $0.0112$ Å$^{-1}$, is about $2\times0.0224\times0.0112=0.00050$ eV; solving the model at that wave number gives about 3% less. The thermal energy at 4 K is $0.00034$ eV, and the scattering width $\hbar e/(m\mu)$ for a mobility $\mu$ of $10^5$ cm²/Vs, with the in-plane mass $0.048\,m_0$ at the Fermi wave number, is $0.00024$ eV. Level broadening is set by the quantum lifetime, usually shorter than the transport time in $\mu$, so the splitting is at best moderately resolved. At 300 K the thermal energy, $0.026$ eV, is about fifty times the splitting. A gap narrower by a rough $0.06$ eV at that temperature, with all else fixed, raises $\alpha$ to $0.0263$ eV Å.

The largest of the neglected effects sized here comes from the crystal's own lack of inversion symmetry. For growth along a cube axis it adds a linear Dresselhaus coefficient $\gamma\int|\psi'|^2dz$. With a rough $\gamma=30$ eV Å³ this is $0.015$ eV Å, two thirds of $\alpha$. The two terms add along one in-plane diagonal and subtract along the other, so a measured splitting would depend strongly on direction. The effect of a Kane energy 10% lower in the barriers depends on how $P(z)$ and $k_z$ are ordered, which the model does not fix. With the coupling $Pk_z\psi$ it adds about $0.001$ eV Å at fixed $\psi$, and about $0.0016$ eV Å when the state is solved anew. With $P$ graded over 1 to 2 Å and the state solved anew, the symmetric ordering gives about $+0.0005$ eV Å and the ordering $k_zP$ about $-0.0005$ eV Å. Strain, remote bands and atomic-scale interface terms are not included or sized here.

The second subband lies $0.13$ eV higher, and the level is $0.35$ eV below the lower outer barrier and $0.80$ eV above the highest valence edge. In this profile there is thus no interband tunnelling from the level; a field that continued far beyond the sheets would remove that protection.

Numbers in the example were calculated in double precision.
